# Do residual block-copolymer dislocations reveal their equilibrium formation energy?: a program that tests the result

```python
"""
Result under test: a small residual density of dislocation pairs in a lamellar
block-copolymer film need not be an equilibrium density. The pair energy fixes
the equilibrium population; the annihilation barrier fixes the decay rate.

Symbols: L0 lamellar pitch, R0 unperturbed chain size, chi_n segregation,
B compression modulus, K bending modulus, lam = sqrt(K/B), b Burgers length,
zc half-thickness of the omitted core strip, h film thickness,
E1 energy of one dislocation, E_pair energy of a pair, W annihilation barrier,
F formation energy, D diffusivity along the annihilation path.
x runs along the layers and z along their normal. Energies are in kT.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import erf, gammaln, logsumexp

pi = np.pi


def close(value, target, rel):
    assert abs(value - target) <= rel * abs(target), (value, target, rel)


# ---------- derived formulas ----------
def chain_size(pitch, chi_n):
    return pitch / ((32 / (pi**2 * np.sqrt(6)))**(1 / 3) * chi_n**(1 / 6))


def compression_modulus(pitch, r0, chain_volume):
    return 3 * pi**2 * pitch**2 / (16 * r0**2 * chain_volume)


def single_energy(modulus, lam, b, zc, h):
    return h * lam * modulus * b**2 / (8 * pi) * np.sqrt(pi / (2 * lam * zc))


def pair_energy(e1, x, z, lam, zc):
    reach = abs(z) + 2 * zc
    overlap = np.sqrt(2 * zc / reach) * np.exp(-x**2 / (4 * lam * reach))
    return 2 * e1 * (1 - overlap)


def annihilation_rate(d_over_l2, barrier, formation):
    shape = 1 + np.sqrt(barrier / (barrier + formation))
    return 4 * pi * d_over_l2 * barrier / shape * np.exp(-barrier)


# ---------- melt brush: uniform filling and stretching energy ----------
brush_h = 1.7
for height in (0.2, 0.8, 1.4):
    filling = quad(lambda s: s / (brush_h * np.sqrt(brush_h + s))
                   * 2 / (pi * np.sqrt(s + height)), height, brush_h,
                   weight='alg', wvar=(-0.5, -0.5))[0]
    close(filling, 1 / brush_h, 1e-7)
# Path energy (3/2) * integral of velocity squared, chain size R0 = 1.
def path_energy(end):
    return 1.5 * quad(lambda n: (end * pi / 2 * np.sin(pi * n / 2))**2,
                      0, 1)[0]
stretch = quad(lambda s: path_energy(s) * s
               / (brush_h * np.sqrt(brush_h + s)), 0, brush_h,
               weight='alg', wvar=(0, -0.5))[0]
close(stretch, pi**2 * brush_h**2 / 8, 1e-7)


# ---------- moduli from flat and curved layers, chain volume = 1 ----------
def layer_density(v, r0, chi_n, radius=None):
    """Energy per volume; v is block volume per interface area."""
    if radius is None:
        outer = inner = v
        curvature = 0.0
    else:
        outer = radius * (np.sqrt(1 + 2 * v / radius) - 1)
        inner = radius * (1 - np.sqrt(1 - 2 * v / radius))
        curvature = 1 / radius
    moment = (quad(lambda s: s**2 * (1 + s * curvature), 0, outer)[0]
              + quad(lambda s: s**2 * (1 - s * curvature), 0, inner)[0])
    tension = r0 * np.sqrt(chi_n / 6)
    return (tension + 3 * pi**2 / (2 * r0**2) * moment) / (2 * v)


test_chi_n = 30.0
test_r0 = chain_size(1.0, test_chi_n)
opts = {'xatol': 1e-10}
flat = minimize_scalar(lambda v: layer_density(v, test_r0, test_chi_n),
                       bounds=(0.1, 0.5), method='bounded', options=opts)
close(4 * flat.x, 1.0, 1e-5)
step = 1e-3
second = (layer_density((1 + step) / 4, test_r0, test_chi_n)
          + layer_density((1 - step) / 4, test_r0, test_chi_n)
          - 2 * layer_density(0.25, test_r0, test_chi_n)) / step**2
test_modulus = compression_modulus(1.0, test_r0, 1.0)
close(second, test_modulus, 1e-4)
bend_radius = 20.0
curved = minimize_scalar(
    lambda v: layer_density(v, test_r0, test_chi_n, bend_radius),
    bounds=(0.1, 0.5), method='bounded', options=opts)
bending = 2 * bend_radius**2 * (curved.fun - flat.fun)
# Higher powers of curvature remain at this finite radius.
close(bending, test_modulus / 64, 2e-3)


# ---------- one dislocation: integrate strains, with L0 = B = h = 1 ----------
lam_u, b_u, zc_u = 1 / 8, 1.0, 0.5


def displacement(x, z, nonlinear):
    step_shape = 0.5 * (1 + erf(x / (2 * np.sqrt(lam_u * z))))
    if nonlinear:
        return 2 * lam_u * np.log1p(np.expm1(b_u / (4 * lam_u)) * step_shape)
    return b_u / 2 * step_shape


def strain_energy(nonlinear):
    nodes, weights = np.polynomial.legendre.leggauss(8)
    s = np.linspace(-7, 7, 1401)
    total = 0.0
    for v, weight in zip((nodes + 1) / 2, weights / 2):
        z = zc_u / v**2
        width = 2 * np.sqrt(lam_u * z)
        x, dx, dz = s * width, 1e-3 * width, 1e-3 * z
        mid = displacement(x, z, nonlinear)
        right = displacement(x + dx, z, nonlinear)
        left = displacement(x - dx, z, nonlinear)
        uxx = (right + left - 2 * mid) / dx**2
        ux = (right - left) / (2 * dx)
        uz = (displacement(x, z + dz, nonlinear)
              - displacement(x, z - dz, nonlinear)) / (2 * dz)
        strain = uz - 0.5 * ux**2 if nonlinear else uz
        density = 0.5 * strain**2 + 0.5 * lam_u**2 * uxx**2
        row = np.sum(density) * (s[1] - s[0]) * width
        total += weight * row * 2 * zc_u / v**3
    return 2 * total


e1_unit = single_energy(1.0, lam_u, b_u, zc_u, 1.0)
close(strain_energy(False), e1_unit, 1e-4)
# The nonlinear energy reduces to an integral on the strip edge.
edge_x = np.linspace(-5, 5, 8001)
edge_u = displacement(edge_x, zc_u, True)
edge_slope = np.gradient(edge_u, edge_x)
edge_energy = lam_u * np.sum(edge_slope**2) * (edge_x[1] - edge_x[0])
close(strain_energy(True), edge_energy, 1e-4)
nonlinear_ratio = edge_energy / e1_unit
lin_u = displacement(edge_x, zc_u, False)
lin_curvature = np.gradient(np.gradient(lin_u, edge_x), edge_x)
edge_strain = lam_u * np.max(np.abs(lin_curvature))


# ---------- pair: constrained minimum at each wavevector ----------
def pair_by_minimization(x, z):
    nodes, weights = np.polynomial.legendre.leggauss(32)
    t = np.arange(0, 1000.05, 0.1)
    t_weight = np.full(t.size, 0.1)
    t_weight[[0, -1]] *= 0.5
    total = 0.0
    for qx, weight in zip(7.5 * (nodes + 1), 7.5 * weights):
        scale = lam_u * qx**2
        qz = scale * t
        matrix = np.zeros((t.size, 3, 3))
        matrix[:, 0, 0] = 1
        matrix[:, 1, 1] = lam_u**2 * qx**2
        matrix[:, 0, 2] = matrix[:, 2, 0] = qx
        matrix[:, 1, 2] = matrix[:, 2, 1] = -qz
        source = np.zeros((t.size, 3, 1))
        source[:, 2, 0] = b_u
        field = np.linalg.solve(matrix, source)[:, :, 0]
        energy = 0.5 * (field[:, 0]**2
                        + lam_u**2 * qx**2 * field[:, 1]**2)
        phase = 2 * (1 - np.cos(qx * x) * np.cos(qz * z))
        core = np.exp(-2 * lam_u * zc_u * qx**2)
        total += weight * core * scale * np.sum(t_weight * energy * phase)
    return total / pi**2


for sep_x, sep_z in ((0.0, 2.0), (1.0, 2.0), (1.0, 0.0)):
    # The cut-off wavevector tail is about one part in a thousand.
    close(pair_by_minimization(sep_x, sep_z),
          pair_energy(e1_unit, sep_x, sep_z, lam_u, zc_u), 4e-3)


# ---------- neutral lattice gas: explicit partition sum ----------
def mean_pairs(sites, weight):
    n = np.arange(0, min(sites // 2, 2000) + 1)
    logs = (gammaln(sites + 1) - 2 * gammaln(n + 1)
            - gammaln(sites - 2 * n + 1) + 2 * n * np.log(weight))
    return float(np.sum(n * np.exp(logs - logsumexp(logs))))


close(2 * mean_pairs(200000, 1e-3), 2 * 200000 * 1e-3, 5e-3)
close(mean_pairs(10000, 1e-6), (10000 * 1e-6)**2, 1e-3)


# ---------- barrier crossing: diagonalized diffusion operator ----------
def diffusion_test(barrier, formation, cells=300):
    x = (np.arange(cells) + 0.5) / cells
    wave = (1 - np.cos(2 * pi * x)) / 2
    g = np.where(x < 0.5, (formation + barrier) * wave,
                 formation + barrier * wave)
    hop = cells**2
    diag = np.zeros(cells)
    diag[:-1] += hop * np.exp(-(g[1:] - g[:-1]) / 2)
    diag[1:] += hop * np.exp(-(g[:-1] - g[1:]) / 2)
    operator = np.diag(diag)
    i = np.arange(cells - 1)
    operator[i, i + 1] = operator[i + 1, i] = -hop
    values, vectors = np.linalg.eigh(operator)
    rate = annihilation_rate(1.0, barrier, formation)
    amplitude = vectors @ (np.exp(-values / rate) * vectors[-1])
    probability = amplitude * np.exp(-(g - g[-1]) / 2)
    survivors = np.sum(probability[x > 0.5])
    ratio = np.exp(-formation) * np.sqrt((formation + barrier) / barrier)
    equilibrium = ratio / (1 + ratio)
    predicted = equilibrium + (1 - equilibrium) * np.exp(-1)
    assert abs(survivors - predicted) < 0.03, (survivors, predicted)
    return abs(values[1] / rate - 1), survivors, values[1]


error_low, _, _ = diffusion_test(8.0, 6.0)
error_high, left_a, slow_a = diffusion_test(16.0, 6.0)
_, left_b, slow_b = diffusion_test(16.0, 10.0)
# The rate law is asymptotic: its error must be small and must shrink.
assert error_high < 0.05 and error_high < error_low
# Formation energy differs by 4 kT, but decay and survivors hardly do.
assert abs(slow_b / slow_a - 1) < 0.15
assert abs(left_b - left_a) < 0.02
assert np.log((1 - left_a) / left_a) < 6.0
assert np.log((1 - left_b) / left_b) < 10.0

# ---------- worked example: rough and chosen inputs ----------
# The equilibrium pair density uses strong-segregation moduli and counts only
# whole-pitch separations, with at least two pitches along x or z. Closer pairs,
# such as those 1 or 1.5 pitches apart, would raise it. Self-consistent moduli at this chi_n can bring it within
# a factor of a few of the count, so the large excess is not a firm prediction.
pitch, film, temperature = 28.0, 35.0, 503.0       # nm, nm, K
chi_n, molar_mass, density = 18.0, 50.0, 1.0       # -, kg/mol, g/cm3
barrier, path_d = 15.0, 1000.0                     # kT, nm2/s
n_start, n_target, anneal = 100.0, 0.01, 600.0     # cm-2, cm-2, s

kt_ev = const.k * temperature / const.e
chain_volume = molar_mass / (density * 1000 * const.N_A) * 1e27
r0 = chain_size(pitch, chi_n)
modulus = compression_modulus(pitch, r0, chain_volume)
modulus_mpa = modulus * const.k * temperature * 1e27 / 1e6
lam, zc = pitch / 8, pitch / 2
e1 = single_energy(modulus, lam, pitch, zc, film)
e1_thick = single_energy(modulus, lam, pitch, pitch, film)
e_pair = pair_energy(e1, 0, 2 * pitch, lam, zc)
e_long = pair_energy(e1, 2 * pitch, 0, lam, zc)
sites = 1e14 / pitch**2
free_density = 2 * sites * np.exp(-e1)
pair_sum = sum(np.exp(-pair_energy(e1, i * pitch, j * pitch, lam, zc))
               for i in range(-10, 11) for j in range(-10, 11)
               if max(abs(i), abs(j)) >= 2)
n_eq = sites * pair_sum
rate = annihilation_rate(path_d / pitch**2, barrier, e_pair)
n_after = n_eq + (n_start - n_eq) * np.exp(-rate * anneal)
apparent = np.log(2 * sites / n_after)
assert n_eq < n_target < n_after and apparent < e_pair
target_time = np.log((n_start - n_eq) / (n_target - n_eq)) / rate
interface = 2 * r0 / np.sqrt(6 * chi_n)
spacing_nm = 1e7 / np.sqrt(n_start)
travel = spacing_nm**2 / (4 * path_d)

print(f"pitch: {pitch:.0f} nm")
print(f"film thickness: {film:.0f} nm")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kt_ev:.5f} eV")
print(f"segregation chi N: {chi_n:.0f}")
print(f"chain molar mass: {molar_mass:.0f} kg/mol")
print(f"mass density: {density:.1f} g/cm3")
print(f"chain volume: {chain_volume:.2f} nm3")
print(f"unperturbed chain size R0: {r0:.2f} nm")
print(f"compression modulus B: {modulus:.5f} kT/nm3")
print(f"compression modulus B: {modulus_mpa:.3f} MPa")
print(f"elastic length lambda: {lam:.2f} nm")
print(f"core strip half-thickness: {zc:.0f} nm")
print(f"one dislocation, outside core: {e1:.2f} kT")
print(f"tight pair, 2 pitches along normal: {e_pair:.2f} kT")
print(f"tight pair energy: {e_pair * kt_ev:.3f} eV")
print(f"pair, 2 pitches along layers: {e_long:.2f} kT")
print(f"site density: {sites:.3e} cm-2")
print(f"free dislocations, equilibrium estimate: {free_density:.2e} cm-2")
print(f"bound pairs at least two pitches apart, strong-segregation equilibrium: {n_eq:.2e} cm-2")
print(f"starting pair density: {n_start:.0f} cm-2")
print(f"annihilation barrier: {barrier:.0f} kT")
print(f"annihilation barrier: {barrier * kt_ev:.3f} eV")
print(f"path diffusivity: {path_d:.0f} nm2/s")
print(f"annihilation rate: {rate:.3e} 1/s")
print(f"anneal time: {anneal:.0f} s")
print(f"pair density after anneal: {n_after:.2f} cm-2")
print(f"excess over strong-segregation equilibrium without pairs under two pitches apart: {n_after / n_eq:.2e} times")
print(f"apparent pair energy: {apparent:.2f} kT")
print(f"target density: {n_target:.2f} cm-2")
print(f"time to target: {target_time / 3600:.1f} h")
for trial in (10.0, 15.0, 20.0):
    trial_rate = annihilation_rate(path_d / pitch**2, trial, e_pair)
    print(f"half-life, barrier {trial:.0f} kT: "
          f"{np.log(2) / trial_rate / 3600:.3g} h")
print(f"nonlinear/linear dislocation energy: {nonlinear_ratio:.4f}")
print(f"largest linear strain at strip edge, layer rotation left out: {edge_strain:.3f}")
print(f"strong-segregation interface width / pitch: {interface / pitch:.3f}")
print(f"one dislocation, strip twice as thick: {e1_thick:.2f} kT")
print(f"break-even energy factor: {apparent / e_pair:.3f}")
print(f"mean defect spacing: {spacing_nm / 1e6:.2f} mm")
print(f"diffusive travel over spacing: {travel:.2e} s")
print(f"test: rate-law error, barrier 8 kT: {100 * error_low:.2f} %")
print(f"test: rate-law error, barrier 16 kT: {100 * error_high:.2f} %")
print(f"test: survivors, formation 6 kT: {left_a:.4f}")
print(f"test: survivors, formation 10 kT: {left_b:.4f}")
print(f"test: slow-rate ratio, 10 to 6 kT: {slow_b / slow_a:.4f}")
print("finished without a failed check")
```

Output:

```
pitch: 28 nm
film thickness: 35 nm
temperature: 503 K
thermal energy kT: 0.04335 eV
segregation chi N: 18
chain molar mass: 50 kg/mol
mass density: 1.0 g/cm3
chain volume: 83.03 nm3
unperturbed chain size R0: 15.75 nm
compression modulus B: 0.07042 kT/nm3
compression modulus B: 0.489 MPa
elastic length lambda: 3.50 nm
core strip half-thickness: 14 nm
one dislocation, outside core: 48.18 kT
tight pair, 2 pitches along normal: 40.73 kT
tight pair energy: 1.765 eV
pair, 2 pitches along layers: 96.33 kT
site density: 1.276e+11 cm-2
free dislocations, equilibrium estimate: 3.04e-10 cm-2
bound pairs at least two pitches apart, strong-segregation equilibrium: 5.25e-07 cm-2
starting pair density: 100 cm-2
annihilation barrier: 15 kT
annihilation barrier: 0.650 eV
path diffusivity: 1000 nm2/s
annihilation rate: 4.842e-05 1/s
anneal time: 600 s
pair density after anneal: 97.14 cm-2
excess over strong-segregation equilibrium without pairs under two pitches apart: 1.85e+08 times
apparent pair energy: 21.69 kT
target density: 0.01 cm-2
time to target: 52.8 h
half-life, barrier 10 kT: 0.0382 h
half-life, barrier 15 kT: 3.98 h
half-life, barrier 20 kT: 459 h
nonlinear/linear dislocation energy: 0.9833
largest linear strain at strip edge, layer rotation left out: 0.121
strong-segregation interface width / pitch: 0.108
one dislocation, strip twice as thick: 34.07 kT
break-even energy factor: 0.533
mean defect spacing: 1.00 mm
diffusive travel over spacing: 2.50e+08 s
test: rate-law error, barrier 8 kT: 6.03 %
test: rate-law error, barrier 16 kT: 2.75 %
test: survivors, formation 6 kT: 0.3800
test: survivors, formation 10 kT: 0.3789
test: slow-rate ratio, 10 to 6 kT: 1.0361
finished without a failed check
```
